# Alpha alane is a network, not a packing of AlH3 molecules

In a model of solid alpha alane built from rough cell dimensions, each aluminium atom has six hydrogen atoms at 0.174 nm. The next hydrogen is 0.324 nm away. An isolated AlH$_3$ molecule, computed by the Hartree–Fock method, has three hydrogens at 0.158 nm. The solid and the molecule have the same composition, so where do the three additional neighbours come from?

## The belief and its appeal

The belief is that solid alane consists of AlH$_3$ molecules stacked side by side, each keeping its own three hydrogens. It is a reasonable first guess. The formula has the form of a molecular formula, aluminium has three valence electrons with which to make three ordinary bonds, and a separate AlH$_3$ molecule can exist.

The formula, however, fixes only a ratio of atoms. Let $N_{\rm Al}$ and $N_{\rm H}$ be the numbers of atoms in a large piece of solid. Let $n_{\rm Al}$ be the number of hydrogen neighbours of each aluminium, and $n_{\rm H}$ the number of aluminium neighbours of each hydrogen. Every Al–H link has one aluminium end and one hydrogen end, so counting the links from either side gives the same total:

$$
n_{\rm Al}N_{\rm Al}=n_{\rm H}N_{\rm H}.
$$

The composition gives $N_{\rm H}=3N_{\rm Al}$. Substituting this and dividing by $N_{\rm Al}$ leaves

$$
n_{\rm Al}=3n_{\rm H}.
$$

Separate molecules satisfy this with $n_{\rm Al}=3$ and $n_{\rm H}=1$. A solid in which every hydrogen is shared satisfies it with $n_{\rm Al}=6$ and $n_{\rm H}=2$. If the counts are read as averages, a packing of Al$_2$H$_6$ molecules also fits. Each aluminium there has four hydrogen neighbours, while four hydrogens have one aluminium neighbour and two have two, an average of $(4\times1+2\times2)/6=4/3$. The formula cannot choose among these cases. Atomic positions can.

## What is taken from the measured structure

The symmetry of the alpha phase is an experimental input here, not something derived. Its space group is $R\bar3c$. In hexagonal axes, two cell vectors of length $a$ meet at $120^\circ$, and a third, of length $c$, is perpendicular to them. Positions are written as fractions of these three vectors.

Aluminium occupies $(0,0,0)$ and $(0,0,1/2)$. One hydrogen is at $(x,0,1/4)$, and symmetry generates the others. The centring translations $(2/3,1/3,1/3)$ and $(1/3,2/3,2/3)$ repeat all these atoms. The full cell contains 6 Al and 18 H.

For the example I use the rough values $a=0.45$ nm, $c=1.2$ nm and $x=0.63$. "Neighbour" means an atom in the first distance shell, which is a useful definition when a wide gap follows that shell.

## Each hydrogen has two equal neighbours

A displacement with in-plane fractions $u$ and $v$ has squared in-plane length

$$
a^2(u^2+v^2+2uv\cos120^\circ)=a^2(u^2+v^2-uv).
$$

Consider the hydrogen at $(x,0,1/4)$. One nearby aluminium, called A, is at $(2/3,1/3,1/3)$. A second, B, comes from shifting $(0,0,1/2)$ by $(1/3,2/3,2/3)$, which gives $(1/3,2/3,7/6)$, and then subtracting the whole-cell translation $(0,1,1)$. B is therefore at $(1/3,-1/3,1/6)$.

The displacement from hydrogen to A is $(2/3-x,\,1/3,\,1/12)$. Its in-plane factor is

$$
\begin{aligned}
&\left(\tfrac23-x\right)^2+\tfrac19-\tfrac13\left(\tfrac23-x\right)\\
&=x^2-\tfrac43x+\tfrac49+\tfrac19-\tfrac29+\tfrac13x
=x^2-x+\tfrac13.
\end{aligned}
$$

The displacement to B is $(1/3-x,\,-1/3,\,-1/12)$. Since $v=-1/3$, the term $-uv$ becomes $+\tfrac13\left(\tfrac13-x\right)$, and the in-plane factor is

$$
\begin{aligned}
&\left(\tfrac13-x\right)^2+\tfrac19+\tfrac13\left(\tfrac13-x\right)\\
&=x^2-\tfrac23x+\tfrac19+\tfrac19+\tfrac19-\tfrac13x
=x^2-x+\tfrac13.
\end{aligned}
$$

Both vertical separations have magnitude $c/12$. The two distances are therefore the same:

$$
d^2=a^2\left(x^2-x+\tfrac13\right)+\frac{c^2}{144}.
$$

This equality does not depend on the chosen value of $x$. A twofold rotation axis passes through the hydrogen along the first cell vector. It changes a displacement $(u,v,w)$ into $(u-v,-v,-w)$, which carries the displacement to A into the displacement to B. As long as this symmetry holds, hydrogen cannot have a short bond to "its own" aluminium and a longer contact to a neighbour.

For the example,

$$
\begin{aligned}
d^2&=(0.45)^2(0.63^2-0.63+1/3)+(1.2)^2/144\\
&=0.0203+0.0100=0.0303\ {\rm nm^2},
\end{aligned}
$$

so $d=0.174$ nm. Listing the atoms in this cell and the surrounding cells shows no other aluminium this close to a hydrogen. The next Al–H distance is 0.324 nm. Any cutoff placed in the intervening gap of 0.150 nm gives the same neighbours.

## Each aluminium has six

The 18 hydrogens in the cell each have two links, making 36 links. Symmetry makes the 6 aluminium atoms equivalent, so each receives

$$
n_{\rm Al}=\frac{18\times2}{6}=6.
$$

The arrangement follows from the symmetry at an aluminium site. A threefold axis turns one neighbouring hydrogen into a triangle of three, and inversion through the aluminium produces a second triangle on the other side. The triangles lie at heights $\pm h$, where $h=c/12$, and their corners lie at distance $r$ from the axis, where $r^2=a^2(x^2-x+1/3)$.

For two hydrogens in one triangle, the in-plane parts of the Al–H vectors are $120^\circ$ apart and contribute $r^2\cos120^\circ=-r^2/2$ to the scalar product. The vertical parts contribute $h^2$. Dividing by the squared bond length gives

$$
\cos\alpha=\frac{h^2-r^2/2}{h^2+r^2}.
$$

Inverting one of the two vectors changes the sign of the scalar product, so the adjacent angles between different triangles are $180^\circ-\alpha$. A hydrogen and its inverted partner are at $180^\circ$. The octahedron is regular when $r^2=2h^2$. Here $r^2=0.0203$ nm$^2$ and $2h^2=0.0200$ nm$^2$, which is close. The adjacent angles are $89.7^\circ$ and $90.3^\circ$. Nothing in this environment resembles a flat group of three hydrogens set apart from the rest.

## The bridges are bent

Subtracting the position of B from that of A gives the step

$$
\mathbf s_1=\left(\tfrac13,\tfrac23,\tfrac16\right).
$$

Its in-plane factor is $1/9+4/9-2/9=1/3$. The separation $D$ of the two linked aluminium atoms therefore obeys

$$
D^2=\frac{a^2}{3}+\frac{c^2}{36}.
$$

The two Al–H bonds and the Al–Al line form an isosceles triangle. Dropping a perpendicular from hydrogen divides the bridge angle $\theta$ in half, so

$$
\sin\frac{\theta}{2}=\frac{D}{2d}.
$$

The example gives $D=0.328$ nm and $\theta=141^\circ$. To find when the bridge would be straight, subtract $D^2$ from $4d^2$. The terms in $c^2$ cancel:

$$
\begin{aligned}
4d^2-D^2
&=a^2\left(4x^2-4x+\tfrac43-\tfrac13\right)\\
&=a^2(2x-1)^2.
\end{aligned}
$$

A straight bridge has $D=2d$ and so requires $x=1/2$. For other values of $x$, hydrogen lies to the side of the Al–Al midpoint. It remains equally far from both aluminium atoms, so bending the bridge does not turn it into a molecular bond.

## The links reach through the whole crystal

Sharing hydrogen does not by itself prove that the solid is one network, since Al$_2$H$_6$ also has shared hydrogens and is finite. The links must be followed.

The threefold rotation changes in-plane fractions $(u,v)$ into $(-v,u-v)$. Applied to $\mathbf s_1$, it gives two further steps:

$$
\mathbf s_2=\left(-\tfrac23,-\tfrac13,\tfrac16\right),\qquad
\mathbf s_3=\left(\tfrac13,-\tfrac13,\tfrac16\right).
$$

Inversion supplies $-\mathbf s_1$, $-\mathbf s_2$ and $-\mathbf s_3$. Starting from A or from B produces the same set of six, and centring translations extend the result to every aluminium. Thus the six hydrogens around an aluminium lead to six different aluminium atoms. Neighbouring octahedra share one hydrogen, a corner.

Combining these steps gives

$$
\begin{aligned}
\mathbf s_3-\mathbf s_2&=(1,0,0),\\
\mathbf s_1-\mathbf s_3&=(0,1,0),\\
2(\mathbf s_1+\mathbf s_2+\mathbf s_3)&=(0,0,1).
\end{aligned}
$$

A path along Al–H–Al links can therefore reach the corresponding atom in the next cell in all three directions. It also reaches every aluminium within a cell. The six aluminium atoms lie at six different heights, spaced by $c/6$, and each upward step climbs by $c/6$. Once the right height is reached, the two in-plane translations lead to any atom in that layer. Every hydrogen is attached to this framework, so the ideal crystal is one connected three-dimensional network.

A hypothetical molecular solid provides a contrast. Keep the same cell and aluminium positions, but surround each aluminium with three hydrogens of its own, at 0.158 nm in the plane perpendicular to $c$. With links counted up to 0.22 nm, each aluminium has three hydrogen neighbours, each hydrogen has one aluminium neighbour, and the cell contains six separate pieces. The margin is small: the nearest foreign aluminium lies 0.224 to 0.248 nm from a hydrogen, depending on how the triangle is turned about $c$, and most tilted orientations bring it inside 0.22 nm. The composition is still AlH$_3$. This arrangement is a geometrical comparison, not a prediction of a stable phase.

## Six neighbours do not mean six electron-pair bonds

One objection is that aluminium lacks the electrons for six ordinary bonds. That is true, but the structure does not require them. Each formula unit brings three valence electrons from aluminium and three from hydrogen. It also has six links, because each aluminium has six and every link ends on one aluminium. The average is

$$
\frac{3+3}{6}=1
$$

electron per link, half of an ordinary electron pair. This is bookkeeping. It does not say where the electronic charge lies or how ionic the solid is.

The doubly bridged molecule Al$_2$H$_6$ shows that hydrogen sharing can lower the energy. I optimized its geometry and that of AlH$_3$ with Hartree–Fock theory in the def2-SVP basis, using density fitting to approximate the electron-repulsion integrals. AlH$_3$ was kept planar with threefold symmetry. Al$_2$H$_6$ was kept in a symmetric form with two bridging and four terminal hydrogens. These are optimizations within the imposed symmetry; no frequency calculation was made to confirm that the symmetric Al$_2$H$_6$ is a minimum.

In Al$_2$H$_6$ the terminal bonds are 0.157 nm long and the bridge bonds 0.174 nm. The crystal distance resembles the latter, although the rough cell values do not justify reading the agreement to the last digit. The Mayer bond order, an index of electron sharing obtained from the density and overlap matrices, is 0.945 for a terminal link and 0.420 for a bridge link. These indices and the bond lengths come from the single def2-SVP basis, and Mayer orders in particular depend on the basis: at the same geometries def2-TZVP gives 0.968 for a terminal link and 0.472 for a bridge link. An individual bridge link thus has less shared-electron character, but two AlH$_3$ molecules have six Al–H links in total, while Al$_2$H$_6$ has eight. The summed Al–H orders are nearly equal, 5.46 for Al$_2$H$_6$ and 5.44 for two AlH$_3$ molecules (0.906 per link). In def2-TZVP the sums are 5.76 and 5.74. They leave out the Al–Al order of the dimer, 0.22 in def2-SVP. The index therefore shows how sharing is redistributed and does not by itself explain the energy change.

The energy of association is

$$
\Delta E=E({\rm Al_2H_6})-2E({\rm AlH_3}).
$$

At these geometries, second-order perturbation theory (MP2) in the larger def2-TZVP basis gives $\Delta E=-1.60$ eV per Al$_2$H$_6$. The aluminium 1s, 2s and 2p electrons were left out of the correlation treatment; leaving out only the 1s electrons gives $-1.64$ eV in the same basis. The negative sign means that the bridged molecule is lower in energy than two separated ones. Hartree–Fock in the same basis gives $-1.24$ eV, and MP2 in the smaller basis gives $-1.56$ eV. The sign is the same in all three calculations, while the size depends noticeably on electron correlation.

These are electronic energies. They omit vibrational zero-point energy, correlation beyond MP2 and a correction for the artificial stabilization caused by a finite basis. They are neither free energies nor the binding energy of the crystal. They make bridging plausible, but they do not select the alpha structure. Indeed, the two aluminium atoms of Al$_2$H$_6$ share two hydrogens with bridge angles of $98^\circ$, whereas linked aluminium atoms in the crystal share one, with an angle near $141^\circ$. The solid is not a packing of Al$_2$H$_6$ molecules either.

## Real samples and the limits of the argument

The cell values above are rough values for alpha alane, so their uncertainty should be carried into the distances. Diffraction values lie near $a=0.445$ nm, $c=1.18$ nm and $x=0.628$, with $a$ at the lower edge of the range used below. They give an Al–H distance near 0.1715 nm rather than 0.174 nm, and a bridge angle of $141^\circ$. Taking all combinations of the end values $a=0.445$ and $0.455$ nm, $c=1.15$ and $1.25$ nm, and $x=0.625$ and $0.635$ gives Al–H distances from 0.170 to 0.179 nm and bridge angles from $139^\circ$ to $143^\circ$. The neighbour counts remain six and two in every combination. Real crystals also have surfaces and defects, where links can be missing and the bulk count need not hold. Other solid phases need their own structural analysis.

Hydrogen also moves. For a harmonic oscillator of mass $m$, angular frequency $\omega$ and quantum $E=\hbar\omega$, the average potential energy is half the average total energy:

$$
\tfrac12m\omega^2\langle u^2\rangle
=\tfrac12E\left(\bar n+\tfrac12\right),\qquad
\bar n=\frac{1}{e^{E/k_{\rm B}T}-1}.
$$

Here $u$ is the displacement along one direction, $\bar n$ the mean number of quanta, $k_{\rm B}$ Boltzmann's constant and $T$ the temperature. Using $\omega=E/\hbar$ and $\bar n+1/2=\tfrac12\coth(E/2k_{\rm B}T)$ gives

$$
\langle u^2\rangle=\frac{\hbar^2}{2mE}\coth\frac{E}{2k_{\rm B}T}.
$$

With an illustrative quantum of 0.05 eV, not taken from the measured vibrational spectrum of alpha alane, and $T=300$ K, the root-mean-square displacement is 0.024 nm. This is about one sixth of the gap between the first and second neighbour shells, so motion of this size does not blur the two shells together. A softer vibration would have a larger amplitude: a quantum of 0.03 eV gives 0.036 nm, and the tails of the two shells would then overlap noticeably. The equal bond lengths refer to the average positions, since at any instant a moving hydrogen may be nearer to one aluminium.

For precursor chemistry, the distinction changes what evaporation would mean, although heated alpha alane in practice decomposes to aluminium and H$_2$ rather than evaporating intact. Releasing an AlH$_3$ molecule from the bulk network is not the separation of a ready-made unit from its neighbours. The aluminium must go from six hydrogen links to three, and hydrogens that belonged equally to two aluminium atoms must be assigned to one. The formula AlH$_3$ correctly describes both the isolated molecule and the solid's composition (whether a vapour holds AlH$_3$ or Al$_2$H$_6$ depends on a free energy not computed here), but in alpha alane it does not mark the boundary of a molecule.
